# Wick's Theorem and Hamiltonian Matrix Elements Between Nonorthogonal Determinants, part 1

(Sections cited here and not found follow in the second part.)

**Notebook: matrix elements between two nonorthogonal determinants**

## 1. What goes wrong

The Hartree-Fock equations are nonlinear and can have several solutions. For H\(_2\) in the STO-3G basis at a chosen bond length of 2.0 Å, the unrestricted equations put the \(\alpha\) electron mostly on one atom and the \(\beta\) electron on the other. Exchanging the spins gives a second solution with the same energy, \(-0.937213\) hartree, which is \(0.011428\) above the exact ground state in this basis. In this minimal basis the sum of the two solutions is only \(0.000055\) above it, but its energy requires \(\langle A|B\rangle\) and \(\langle A|H|B\rangle\).

The standard tools do not supply these. The Slater-Condon rules assume that both determinants are built from one orthonormal set of orbitals. Applied blindly here, they see two determinants that differ in both spin-orbitals and return zero overlap and no one-electron term, whereas the overlap is \(0.054138\). The ordinary Wick theorem needs one reference state, the same on the left and on the right, to define which operators annihilate it. Expanding both determinants in a common orthonormal basis is correct, but the number of terms grows as a binomial coefficient in the basis size.

Hartree atomic units are used throughout. The basis consists of \(n_b\) linearly independent spin-orbitals \(\chi_\mu\), with \(S_{\mu\nu}=\langle\chi_\mu|\chi_\nu\rangle\), one-electron matrix \(h_{\mu\nu}=\langle\chi_\mu|\hat h|\chi_\nu\rangle\), and
\[
(\mu\nu|\lambda\sigma)=\iint \chi_\mu^*(1)\chi_\nu(1)\,r_{12}^{-1}\,\chi_\lambda^*(2)\chi_\sigma(2)=(\lambda\sigma|\mu\nu),
\]
where the last equality is the relabelling of the two electrons.

## 2. One electron

Let the two states be orbitals with coefficient columns \(u\) (bra) and \(v\) (ket), and overlap \(m=u^\dagger Sv\neq0\). Then
\[
\frac{\langle u|\hat h|v\rangle}{\langle u|v\rangle}=\frac{\sum_{\mu\nu}u_\mu^*h_{\mu\nu}v_\nu}{m}=\sum_{\mu\nu}h_{\mu\nu}P_{\nu\mu}=\operatorname{Tr}hP,\qquad P=\frac{vu^\dagger}{m}.
\]
The ket coefficients stand on the left of \(P\) and the bra coefficients on the right. For \(u=v\) normalized, \(P\) is the usual density matrix; the same Hermitian matrix \(vv^\dagger/(v^\dagger Sv)\) results whenever \(u\) is a nonzero multiple of \(v\), since the factor cancels between \(u^\dagger\) and \(m\). If \(u\) and \(v\) are not proportional, \(P\) is not Hermitian, because the columns of \(P\) are multiples of \(v\) and those of \(P^\dagger\) are multiples of \(u\).

One electron has no repulsion energy, so a Hartree-Fock-like two-electron term must vanish for this \(P\). Define, for any matrix \(D\),
\[
J[D]_{\mu\nu}=\sum_{\lambda\sigma}(\mu\nu|\lambda\sigma)D_{\sigma\lambda},\qquad K[D]_{\mu\sigma}=\sum_{\nu\lambda}(\mu\nu|\lambda\sigma)D_{\nu\lambda},\qquad G=J-K .
\]
For a rank-one matrix \(W=vu^\dagger\), \(W_{\nu\mu}=v_\nu u^*_\mu\),
\[
\operatorname{Tr}J[W]W=\sum(\mu\nu|\lambda\sigma)\,v_\sigma u^*_\lambda\,v_\nu u^*_\mu,\qquad \operatorname{Tr}K[W]W=\sum(\mu\nu|\lambda\sigma)\,v_\nu u^*_\lambda\,v_\sigma u^*_\mu .
\]
The four factors are the same in both sums, so
\[
\operatorname{Tr}G[W]W=0 \tag{1}
\]
whether or not \(W\) is Hermitian. A second identity is needed later:
\[
\operatorname{Tr}G[D]D'=\operatorname{Tr}G[D']D. \tag{2}
\]
For the exchange part, \(\sum(\mu\nu|\lambda\sigma)D_{\nu\lambda}D'_{\sigma\mu}\) becomes \(\sum(\lambda\sigma|\mu\nu)D_{\sigma\mu}D'_{\nu\lambda}\) on renaming \(\mu\leftrightarrow\lambda\), \(\nu\leftrightarrow\sigma\), and the integral symmetry turns this into \(\operatorname{Tr}K[D']D\). The same renaming handles the Coulomb part.

## 3. Operators for a nonorthogonal basis

Take any orthonormal basis \(\phi_p\) of the span of the \(\chi_\mu\), with standard operators \(\{c_p,c_q^\dagger\}=\delta_{pq}\), and write \(\chi_\mu=\sum_p\phi_pX_{p\mu}\). Then \(S=X^\dagger X\), and \(X\) is invertible because the \(\chi_\mu\) are independent. The creator of \(\chi_\mu\) is \(a^\dagger_\mu=\sum_pc_p^\dagger X_{p\mu}\). Treating annihilators as a column, its adjoint reads \(a=X^\dagger c\). Define the dual annihilators
\[
b=S^{-1}a=X^{-1}(X^\dagger)^{-1}X^\dagger c=X^{-1}c .
\]
Multiplying the coefficient matrices gives the anticommutators:
\[
\{a_\mu,a^\dagger_\nu\}=(X^\dagger X)_{\mu\nu}=S_{\mu\nu},\qquad \{b_\mu,a^\dagger_\nu\}=(X^{-1}X)_{\mu\nu}=\delta_{\mu\nu},\qquad \{b_\nu,b^\dagger_\mu\}=\big(X^{-1}(X^{\dagger})^{-1}\big)_{\nu\mu}=(S^{-1})_{\nu\mu}.
\]
The adjoint of the middle relation is \(\{a_\nu,b^\dagger_\mu\}=\delta_{\nu\mu}\). Two creators, or two annihilators, always anticommute. From \(a=Sb\) and \(S^\dagger=S\) follows \(a^\dagger_\mu=\sum_\lambda b^\dagger_\lambda S_{\lambda\mu}\).

In the orthonormal basis, the Hamiltonian projected on the basis space is \(H=E_{\rm nuc}+\sum h^\circ_{pq}c^\dagger_pc_q+\tfrac12\sum(pq|rs)c^\dagger_pc^\dagger_rc_sc_q\). Between states built in this space it has the same matrix elements as the full Hamiltonian. Insert \(c_q=\sum_\nu X_{q\nu}b_\nu\) and \(c^\dagger_p=\sum_\mu X^*_{p\mu}b^\dagger_\mu\). The coefficient of \(b^\dagger_\mu b_\nu\) is \(\sum_{pq}X^*_{p\mu}h^\circ_{pq}X_{q\nu}=h_{\mu\nu}\), and the four factors of \(X\) in the second term likewise turn \((pq|rs)\) into \((\mu\nu|\lambda\sigma)\):
\[
H=E_{\rm nuc}+\sum_{\mu\nu}h_{\mu\nu}b^\dagger_\mu b_\nu+\tfrac12\sum_{\mu\nu\lambda\sigma}(\mu\nu|\lambda\sigma)\,b^\dagger_\mu b^\dagger_\lambda b_\sigma b_\nu. \tag{3}
\]
The integrals over \(\chi\) go with the dual operators. Writing (3) with \(a\) in place of \(b\) gives in general a different operator when \(S\neq1\). As a test, \(\langle0|a_\kappa\,(\sum h_{\mu\nu}b^\dagger_\mu b_\nu)\,a^\dagger_\tau|0\rangle=\sum\delta_{\kappa\mu}h_{\mu\nu}\delta_{\nu\tau}=h_{\kappa\tau}\), as it must be, while \(a\) in place of \(b\) would give \((ShS)_{\kappa\tau}\).

## 4. The overlap for \(N\) electrons

Let \(C_A\) and \(C_B\) be \(n_b\times N\) matrices, each with independent columns. They may be complex, may mix spins, and need not be orthonormal. Define
\[
B^\dagger_j=\sum_\mu a^\dagger_\mu(C_B)_{\mu j},\qquad A_i=\sum_\mu(C_A^\dagger)_{i\mu}a_\mu,\qquad |B\rangle=B^\dagger_1\cdots B^\dagger_N|0\rangle,\qquad\langle A|=\langle0|A_N\cdots A_1 .
\]
Then \(\{A_i,B^\dagger_j\}=(C_A^\dagger SC_B)_{ij}\equiv M_{ij}\). Move \(A_1\) to the right with \(A_1B^\dagger_j=M_{1j}-B^\dagger_jA_1\). It reaches \(B_j^\dagger\) after passing \(j-1\) creators, and the final term has \(A_1|0\rangle=0\):
\[
A_1B^\dagger_1\cdots B^\dagger_N|0\rangle=\sum_j(-1)^{j-1}M_{1j}\prod_{k\ne j}B^\dagger_k|0\rangle .
\]
What remains on the left is \(\langle0|A_N\cdots A_2\), so each term contains an overlap of \(N-1\) electrons whose matrix is \(M\) without row 1 and column \(j\). If that overlap is the determinant of its matrix, the sum is the Laplace expansion of \(\det M\) along the first row. The case \(N=1\) is \(m\) of section 2, and induction gives
\[
\langle A|B\rangle=\det M. \tag{4}
\]

From here to section 9, assume \(\det M\ne0\). The theorem needs this condition, since it is a statement about the ratio
\[
\langle O\rangle\equiv\frac{\langle A|O|B\rangle}{\langle A|B\rangle}.
\]

## 5. The transition density

The generalization of \(vu^\dagger/m\) is
\[
P=C_BM^{-1}C_A^\dagger .
\]
Two identities follow from the definition of \(M\):
\[
PSC_B=C_BM^{-1}M=C_B,\qquad C_A^\dagger SP=MM^{-1}C_A^\dagger=C_A^\dagger. \tag{5}
\]
Multiplying the first on the right by \(M^{-1}C_A^\dagger\) gives \(PSP=P\), so \(PS\) is a projector. It leaves the occupied space of \(B\) fixed and sends to zero every vector \(w\) with \(C_A^\dagger Sw=0\), that is, every orbital orthogonal to the occupied space of \(A\). It is an oblique projector when the two occupied spaces differ, and the orthogonal projector, in the metric \(S\), when they coincide. By cyclic invariance \(\operatorname{Tr}PS=\operatorname{Tr}M^{-1}C_A^\dagger SC_B=N\).

Under \(C_A\to C_AY_A\), \(C_B\to C_BY_B\) with invertible \(N\times N\) matrices, \(M\to Y_A^\dagger MY_B\) and \(P\to C_BY_BY_B^{-1}M^{-1}(Y_A^\dagger)^{-1}Y_A^\dagger C_A^\dagger=P\). So \(P\) depends only on the two occupied spaces. Exchanging bra and ket replaces \(M\) by \(M^\dagger\), and \(P_{BA}=C_A(M^{\dagger})^{-1}C_B^\dagger=P_{AB}^\dagger\). In the limit \(A=B\) with orthonormal orbitals, \(M=1\) and \(P=CC^\dagger\).

## 6. Splitting each operator

The proof of the ordinary Wick theorem rests on two facts: anticommutators of the operators are numbers, and each operator is a sum of a part that kills the ket and a part that kills the bra. Section 3 supplies the first. The projector \(PS\) supplies such a split \(x=x^++x^-\), with \(x^+|B\rangle=0\) and \(\langle A|x^-=0\), for two different determinants.

Two ways of killing a determinant are used. First, \(B^\dagger_j|B\rangle=0\), because \(B_j^\dagger\) anticommutes up to its copy in the product and \((B^\dagger_j)^2=\tfrac12\{B^\dagger_j,B^\dagger_j\}=0\); in the same way \(\langle A|A_i=0\). Second, an annihilator that anticommutes with every \(B^\dagger_j\) passes through them all and meets \(|0\rangle\); a creator that anticommutes with every \(A_i\) passes to the left and meets \(\langle0|\).

For the annihilators set \(b^+=(1-PS)b\) and \(b^-=PSb\).

* Since \(\{b_\lambda,B^\dagger_j\}=(C_B)_{\lambda j}\), we have \(\{b^+_\nu,B^\dagger_j\}=[(1-PS)C_B]_{\nu j}=0\) by (5). Hence \(b^+_\nu|B\rangle=0\).
* Since \(Sb=a\), \(b^-_\nu=(C_BM^{-1}C_A^\dagger a)_\nu=\sum_i(C_BM^{-1})_{\nu i}A_i\). Hence \(\langle A|b^-_\nu=0\).

For the creators set \((b^\dagger_\mu)^+=\sum_\lambda b^\dagger_\lambda(SP)_{\lambda\mu}\) and \((b^\dagger_\mu)^-=\sum_\lambda b^\dagger_\lambda(1-SP)_{\lambda\mu}\).

* Since \(\sum_\lambda b^\dagger_\lambda S_{\lambda\kappa}=a^\dagger_\kappa\), \((b^\dagger_\mu)^+=\sum_\kappa a^\dagger_\kappa P_{\kappa\mu}=\sum_jB^\dagger_j(M^{-1}C_A^\dagger)_{j\mu}\), which kills \(|B\rangle\).
* Since \(\{A_i,b^\dagger_\lambda\}=(C_A^\dagger)_{i\lambda}\), \(\{A_i,(b^\dagger_\mu)^-\}=[C_A^\dagger(1-SP)]_{i\mu}=0\) by (5), so it kills \(\langle A|\).

The plus parts anticommute among themselves, \(\{b^+_\nu,(b^\dagger_\mu)^+\}=[(1-PS)S^{-1}SP]_{\nu\mu}=(P-PSP)_{\nu\mu}=0\), and the minus parts do too, \([PSS^{-1}(1-SP)]_{\nu\mu}=0\). The pair \(\langle A|,|B\rangle\) therefore acts as a left and a right vacuum for one set of quasiparticles. The difference from the ordinary case is that the adjoint of \(b^+_\mu\) is \([b^\dagger(1-SP^\dagger)]_\mu\), which equals \((b^\dagger_\mu)^-\) only when \(P=P^\dagger\). Nothing below uses that adjoint relation. In the limit \(A=B\), \(b^+\) removes an electron from a virtual orbital and \((b^\dagger)^+\) adds one to an occupied orbital, the usual particle-hole annihilators.

The split shows where \(\det M\neq0\) enters. If \(Mz=0\) for some \(z\ne0\), the occupied orbital \(C_Bz\) of \(B\) is orthogonal to all occupied orbitals of \(A\). The projector would have to keep it and to annihilate it, so it does not exist.

## 7. The theorem

Let \(x_1,\dots,x_n\) be any of the \(b_\nu\), \(b^\dagger_\mu\), in any order. Because \(\langle A|x_1^-=0\), the first operator may be replaced by \(x_1^+\). Move it to the right with \(x_1^+x_j=\{x_1^+,x_j\}-x_jx_1^+\). Each anticommutator is a number. The operator reaches \(x_j\) after passing \(x_2,\dots,x_{j-1}\), which costs \((-1)^{j-2}=(-1)^j\), and the last term ends in \(x_1^+|B\rangle=0\):
\[
\langle x_1\cdots x_n\rangle=\sum_{j=2}^n(-1)^j\{x_1^+,x_j\}\,\langle x_2\cdots x_{j-1}x_{j+1}\cdots x_n\rangle. \tag{6}
\]
For \(n=1\) the sum is empty and \(\langle x_1\rangle=0\). For \(n=2\), \(\langle1\rangle=1\) gives \(\langle x_1x_2\rangle=\{x_1^+,x_2\}\), so the coefficient in (6) is the contraction \(\langle x_1x_j\rangle\). The four contractions are
\[
\langle b^\dagger_\mu b_\nu\rangle=\sum_\lambda(S^{-1})_{\nu\lambda}(SP)_{\lambda\mu}=P_{\nu\mu},\qquad
\langle b_\nu b^\dagger_\mu\rangle=[(1-PS)S^{-1}]_{\nu\mu}=(S^{-1}-P)_{\nu\mu},
\]
\[
\langle b_\nu b_\sigma\rangle=\langle b^\dagger_\mu b^\dagger_\lambda\rangle=0, \tag{7}
\]
the last because \(x^+\) is a combination of operators of the same type as \(x\). The first two add up to \(\{b_\nu,b^\dagger_\mu\}\), as they must.

**Generalized Wick theorem.** If \(\det M\ne0\), then \(\langle x_1\cdots x_n\rangle\) is zero for odd \(n\), and for even \(n\)
\[
\langle x_1\cdots x_n\rangle=\sum_{\text{pairings}}\operatorname{sgn}(\pi)\,\langle x_{i_1}x_{j_1}\rangle\cdots\langle x_{i_{n/2}}x_{j_{n/2}}\rangle,\qquad i_k<j_k,
\]
where \(\pi\) is the permutation taking \((1,\dots,n)\) to \((i_1,j_1,i_2,j_2,\dots)\).

The sign is well defined because exchanging two whole pairs is an even permutation. For odd \(n\), (6) reduces the string two operators at a time to \(\langle x\rangle=0\). For even \(n\), assume the statement for \(n-2\). Every pairing of \(n\) operators joins 1 to one partner \(j\) and pairs the rest. Its permutation is the move of \(j\) to second place, \(j-2\) transpositions, followed by the permutation of the rest. Its sign is thus \((-1)^j\) times the sign of the smaller pairing, which is what (6) gives. The theorem extends to \(a\), \(a^\dagger\), \(c\), \(c^\dagger\) by linearity.

A test on a limit: if \(N=n_b\), both matrices are square and invertible, \(P=C_BC_B^{-1}S^{-1}(C_A^\dagger)^{-1}C_A^\dagger=S^{-1}\), and \(\langle b_\nu b^\dagger_\mu\rangle=0\). No electron can be added to a full space.

For strings with all creators on the left the sum is a determinant:
\[
\langle b^\dagger_{\mu_1}\cdots b^\dagger_{\mu_k}b_{\nu_k}\cdots b_{\nu_1}\rangle=\det[P_{\nu_i\mu_j}]_{i,j=1}^k. \tag{8}
\]
In (6), \(x_1=b^\dagger_{\mu_1}\) contracts only with annihilators. The operator \(b_{\nu_i}\) stands at position \(2k+1-i\), with sign \((-1)^{2k+1-i}=(-1)^{i+1}\) and contraction \(P_{\nu_i\mu_1}\). The remaining string has the same form with \(\mu_1\) and \(\nu_i\) removed, so by induction it is the minor without row \(i\) and column 1, and the sum is the Laplace expansion along the first column. For \(k>N\) the left side removes more electrons than there are, and the right side vanishes as well, since \(P\) has rank \(N\).

For two determinants with nonzero overlap, the ratio \(\langle A|O|B\rangle/\langle A|B\rangle\) of any string of creators and annihilators is now a signed sum over pairings, with contractions fixed by the transition density \(P\) and \(S^{-1}\). It remains to apply this to the Hamiltonian, to treat vanishing overlap, and to work through the H\(_2\) example and the numerical check.
